**Wrinkle wavelength and amplitude of a compressed film on a soft substrate**

For a film of thickness $h$ on a deep substrate, with plane-strain moduli $E_f'$ and $E_s'$, the leading-order material wavelength is $\lambda=2\pi h(E_f'/3E_s')^{1/3}$. The amplitude is $A=h\sqrt{\varepsilon/\varepsilon_c-1}$, where $\varepsilon$ is the imposed compression and $\varepsilon_c=\frac14(3E_s'/E_f')^{2/3}$ is the threshold. The program asserts the substrate stiffness by symbolic elasticity, and the wavelength, amplitude and strain gauge by direct energy minimization at three strains. It also asserts that, when the substrate's resistance to in-plane displacement is neglected, a long periodic film relaxed from a random shape becomes flat below threshold and above it selects one dominant wave with the expected count and amplitude. A stability calculation for a neo-Hookean bilayer, made without plate theory, must agree with the threshold and wavelength formulas within 2%. The output shows a material wavelength of 4.708 µm at 0.6, 1.0 and 1.4% compression, while the amplitude grows from 59.0 to 146.5 nm. For a substrate with free sides, if the film follows its lateral expansion fully without restraining it, the wavelength stays the same but the simple amplitude gauge reads 0.835% at an imposed 1.0%.

## Verification by program

```python
"""
Wrinkles of a stiff film on a deep soft substrate under small compression.

Result under test: above the critical strain
    eps_c = (1/4) (3 Es'/Ef')^(2/3)
the wavelength per material length is
    lam = 2 pi h (Ef'/(3 Es'))^(1/3), independent of the imposed strain eps,
and the amplitude is A = h sqrt(eps/eps_c - 1).
Therefore eps = pi^2 (h^2 + A^2) / lam^2.

h: film thickness; E' = E/(1-nu^2): plane-strain modulus;
f, s: film, substrate; k = 2 pi/lam; A: half of peak-to-valley height.
Calculations use h = 1 and energy per area in units of Ef' h.
"""
import numpy as np
import sympy as sp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize, minimize_scalar

# Rough typical values: glassy polystyrene film on PDMS rubber.
h_nm, Ef, nu_f = 100.0, 3.0e9, 0.33
Es, nu_s, depth_mm = 2.0e6, 0.5, 1.0
Ef_plane = Ef / (1 - nu_f**2)
Es_plane = Es / (1 - nu_s**2)
ratio = Ef_plane / Es_plane


def wavelength_formula(modulus_ratio):
    return 2 * np.pi * (modulus_ratio / 3) ** (1 / 3)


def threshold_at(k, modulus_ratio):
    return k**2 / 12 + 1 / (2 * modulus_ratio * k)


lam = wavelength_formula(ratio)
k_star = 2 * np.pi / lam
eps_c = 0.25 * (3 / ratio) ** (2 / 3)


# Half-space response from the elastic equilibrium equations.
def check_substrate():
    x, z = sp.symbols("x z", real=True)
    k, E, nu = sp.symbols("k E nu", positive=True)
    a, b, d = sp.symbols("a b d")
    ux = (a + b * z) * sp.exp(k * z) * sp.sin(k * x)
    uz = (1 + d * z) * sp.exp(k * z) * sp.cos(k * x)
    div = sp.diff(ux, x) + sp.diff(uz, z)
    balance = []
    for u, direction, wave in ((ux, x, sp.sin(k*x)), (uz, z, sp.cos(k*x))):
        force = ((1 - 2*nu) * (sp.diff(u, x, 2) + sp.diff(u, z, 2))
                 + sp.diff(div, direction))
        poly = sp.expand(sp.simplify(force / (sp.exp(k*z) * wave)))
        balance.extend([poly.coeff(z, 0), poly.coeff(z, 1)])
    shear = (sp.diff(ux, z) + sp.diff(uz, x)).subs(z, 0)
    balance.append(sp.simplify(shear / sp.sin(k*x)))
    answer = sp.solve(balance, [a, b, d], dict=True)[0]
    stress = E / (1 + nu) * (sp.diff(uz, z) + nu * div / (1 - 2*nu))
    traction = sp.simplify((stress.subs(z, 0) / sp.cos(k*x)).subs(answer))
    assert sp.simplify(traction - E*k/(2*(1-nu**2))) == 0
    tangential = sp.simplify(answer[a])
    assert sp.simplify(tangential.subs(nu, sp.Rational(1, 2))) == 0


check_substrate()

# Direct minimization over amplitude and wavelength, using quadrature.
phase = 2 * np.pi * (np.arange(64) + 0.5) / 64


def sinusoid_energy(A, k, eps, lateral=0.0):
    slope = -A * k * np.sin(phase)
    curvature = -A * k**2 * np.cos(phase)
    ex = -eps + np.mean(slope**2) / 2
    stretch = 0.5 * (ex**2 + lateral**2 + 2*nu_f*ex*lateral)
    bend = np.mean(curvature**2) / 24
    deflection = A * np.cos(phase)
    traction = k * deflection / (2 * ratio)
    return stretch + bend + 0.5 * np.mean(traction * deflection)


def find_wrinkle(eps, lateral=0.0):
    # Search variables: log(k) and ten times the maximum slope k*A.
    def scaled_energy(v):
        k = np.exp(v[0])
        return sinusoid_energy(0.1*v[1]/k, k, eps, lateral) / eps**2

    # A start below the flat-film energy keeps the search off flat states.
    trials = [(log_k, slope) for log_k in np.linspace(-3.5, -0.5, 31)
              for slope in np.linspace(0.1, 3.0, 30)]
    start = min(trials, key=scaled_energy)
    result = minimize(scaled_energy, start, method="Nelder-Mead",
                      options={"xatol": 1e-8, "fatol": 1e-15,
                               "maxiter": 3000})
    assert result.fun < scaled_energy((result.x[0], 0.0))
    k = np.exp(result.x[0])
    return abs(0.1*result.x[1])/k, k


strains = np.array([0.006, 0.010, 0.014])
wrinkles = [find_wrinkle(e) for e in strains]
for e, (A, k) in zip(strains, wrinkles):
    assert abs(2*np.pi/k / lam - 1) < 1e-4
    assert abs(A / np.sqrt(e/eps_c - 1) - 1) < 1e-4
    assert abs((k**2 * (1 + A**2) / 4) / e - 1) < 2e-4
    assert abs((e - k**2*A**2/4) / eps_c - 1) < 2e-4

# Long periodic film: arbitrary profile and free in-plane displacement.
box, modes, points = 420.0, 24, 128
grid = box * np.arange(points) / points
q = 2 * np.pi * np.arange(1, modes + 1) / box
q_plane = 2 * np.pi * np.arange(1, 2*modes + 1) / box
slope_basis = np.hstack([np.cos(np.outer(grid, q)), np.sin(np.outer(grid, q))])
curve_basis = np.hstack([-q*np.sin(np.outer(grid, q)),
                         q*np.cos(np.outer(grid, q))])
plane_basis = np.hstack([np.cos(np.outer(grid, q_plane)),
                         np.sin(np.outer(grid, q_plane))])
q_pair = np.r_[q, q]
slope_scale, strain_scale = 0.1, 0.01


def film_energy(v, eps):
    a, c = v[:2*modes], v[2*modes:]
    slope = slope_scale * slope_basis @ a
    curvature = slope_scale * curve_basis @ a
    strain = -eps + strain_scale * plane_basis @ c + slope**2/2
    energy = (np.mean(strain**2)/2 + np.mean(curvature**2)/24
              + np.sum(slope_scale**2*a**2/q_pair)/(8*ratio))
    grad_a = (slope_scale*slope_basis.T @ (strain*slope)/points
              + slope_scale*curve_basis.T @ curvature/(12*points)
              + slope_scale**2*a/(4*ratio*q_pair))
    grad_c = strain_scale * plane_basis.T @ strain / points
    return energy/strain_scale**2, np.r_[grad_a, grad_c]/strain_scale**2


def relax_film(eps, seed):
    start = 0.1 * np.random.default_rng(seed).normal(size=6*modes)
    result = minimize(film_energy, start, args=(eps,), jac=True,
                      method="L-BFGS-B",
                      options={"maxiter": 5000, "maxfun": 10000,
                               "maxcor": 40, "ftol": 0.0, "gtol": 1e-9})
    a, c = result.x[:2*modes], result.x[2*modes:]
    power = a[:modes]**2 + a[modes:]**2
    best = int(np.argmax(power))
    amplitude = slope_scale * np.sqrt(power[best]) / q[best]
    slope = slope_scale * slope_basis @ a
    strain = -eps + strain_scale*plane_basis @ c + slope**2/2
    return best + 1, amplitude, power[best]/power.sum(), np.ptp(strain)


flat_strain = 0.003
flat = relax_film(flat_strain, 1)
assert flat_strain < eps_c and flat[1] < 1e-3
relaxed = [relax_film(e, 10+i) for i, e in enumerate(strains)]
for e, (count, A, purity, spread) in zip(strains, relaxed):
    k_box = 2*np.pi*count/box
    expected = 2/k_box*np.sqrt(e-threshold_at(k_box, ratio))
    assert abs(count - box/lam) < 0.5
    assert purity > 0.999 and spread < 1e-5
    assert abs(A/expected - 1) < 1e-3


# Incremental stability of two incompressible neo-Hookean layers.
# The ratio of shear moduli equals the ratio of plane-strain moduli.
def bilayer_determinant(eps, k_material, modulus_ratio):
    stretch = 1 - eps
    p, r = stretch**2, stretch**-2

    def boundary(mu):
        return np.array([[1, 0, 0, 0], [0, 1, 0, 0],
                         [-mu*r, 0, -mu*r, 0],
                         [0, mu*(2*r+p), 0, -mu*r]], dtype=float)

    s = stretch**2
    decaying = np.array([[1, 0], [1, 1], [1, 1+s], [1, 1+s+s*s]])
    bottom = np.linalg.solve(boundary(modulus_ratio), boundary(1)@decaying)
    depth_ode = np.array([[0, 1, 0, 0], [0, 0, 1, 0], [0, 0, 0, 1],
                          [-p/r, 0, (p+r)/r, 0]])
    top = expm(depth_ode*k_material/stretch**2) @ bottom
    return np.linalg.det((boundary(modulus_ratio) @ top)[2:4])


def bilayer_onset(modulus_ratio):
    k0 = 2*np.pi/wavelength_formula(modulus_ratio)

    def onset(k):
        guess = threshold_at(k, modulus_ratio)
        return brentq(bilayer_determinant, 0.5*guess, 1.8*guess,
                      args=(k, modulus_ratio), xtol=1e-13)

    result = minimize_scalar(onset, bounds=(0.75*k0, 1.3*k0),
                             method="bounded", options={"xatol": 1e-7})
    return result.fun, 2*np.pi/result.x


full_eps, full_lam = bilayer_onset(ratio)
stiff_eps, stiff_lam = bilayer_onset(8*ratio)
assert abs(full_eps/eps_c - 1) < 0.02
assert abs(full_lam/lam - 1) < 0.02
assert abs(stiff_lam/full_lam - 2) < 0.02

# Lateral Poisson expansion of a free substrate changes film stress.
# The film is assumed to follow this expansion without restraining it.
free_strain = 0.010
A_free, k_free = find_wrinkle(free_strain, nu_s*free_strain)
free_factor = 1 - nu_f*nu_s
assert abs(2*np.pi/k_free/lam - 1) < 1e-4
assert abs(k_free**2*A_free**2/4
           / (free_factor*free_strain-eps_c) - 1) < 1e-3
free_reading = k_free**2*(1+A_free**2)/4

to_um = h_nm / 1000
print("Rough typical inputs: polystyrene film on PDMS")
print(f"Film thickness: {h_nm:.0f} nm; substrate depth: {depth_mm:.1f} mm")
print(f"Film Young modulus: {Ef/1e9:.2f} GPa; Poisson ratio: {nu_f:.2f}")
print(f"Substrate Young modulus: {Es/1e6:.2f} MPa; Poisson ratio: {nu_s:.2f}")
print(f"Film plane-strain modulus: {Ef_plane/1e9:.3f} GPa")
print(f"Substrate plane-strain modulus: {Es_plane/1e6:.3f} MPa")
print(f"Plane-strain modulus ratio: {ratio:.1f} (dimensionless)")
print(f"Critical strain: {100*eps_c:.4f} %")
print(f"Material wavelength: {lam*to_um:.3f} um")
print(f"Wavelength/thickness: {lam:.2f}; kh: {k_star:.4f} (dimensionless)")
print(f"Wavelength for 150 nm film: {lam*0.150:.3f} um")
print(f"Long-film box length: {box*to_um:.1f} um")
print(f"Relaxed at {100*flat_strain:.1f} %: amplitude {flat[1]*h_nm:.4f} nm")
for e, (A, k), state in zip(strains, wrinkles, relaxed):
    bending = k**2*A/2
    membrane = e-k**2*A**2/4
    print(f"Imposed strain: {100*e:.1f} %")
    print(f"  minimized wavelength: {2*np.pi/k*to_um:.3f} um")
    print(f"  minimized amplitude: {A*h_nm:.1f} nm")
    print(f"  strain from A, h, wavelength: {100*k**2*(1+A**2)/4:.3f} %")
    print(f"  remaining membrane compression: {100*membrane:.3f} %")
    print(f"  laboratory spacing: {2*np.pi/k*to_um*(1-e):.3f} um")
    print(f"  long film: {state[0]} wrinkles, amplitude {state[1]*h_nm:.1f} nm")
    print(f"  maximum slope: {k*A:.3f} (dimensionless)")
    print(f"  peak surface tension strain: {100*(bending-membrane):.2f} %")
    print(f"  peak surface compression strain: {100*(bending+membrane):.2f} %")
naive = np.sqrt((strains[-1]-eps_c)/(strains[0]-eps_c))
lab_change = (1-strains[-1])/(1-strains[0])-1
modulus_error = wavelength_formula(1.1*ratio)/lam-1
print(f"False fixed-amplitude wavelength drop, 0.6 to 1.4 %: factor {naive:.2f}")
print(f"Laboratory spacing change, 0.6 to 1.4 %: {100*lab_change:.2f} %")
print(f"Wavelength change from +10 % modulus ratio: {100*modulus_error:.2f} %")
print(f"Neo-Hookean bilayer critical strain: {100*full_eps:.4f} %")
print(f"Neo-Hookean bilayer material wavelength: {full_lam*to_um:.3f} um")
print(f"Bilayer wavelength ratio for 8x modulus ratio: {stiff_lam/full_lam:.4f}")
print(f"Substrate depth/wavelength: {depth_mm*1000/(lam*to_um):.0f}")
print(f"Laterally free substrate, critical strain: {100*eps_c/free_factor:.3f} %")
print(f"Laterally free, 1.0 % strain, amplitude: {A_free*h_nm:.1f} nm")
print(f"Laterally free, 1.0 % strain, simple reading: {100*free_reading:.3f} %")
print("PASS")
```

Running it gives:

```
Rough typical inputs: polystyrene film on PDMS
Film thickness: 100 nm; substrate depth: 1.0 mm
Film Young modulus: 3.00 GPa; Poisson ratio: 0.33
Substrate Young modulus: 2.00 MPa; Poisson ratio: 0.50
Film plane-strain modulus: 3.367 GPa
Substrate plane-strain modulus: 2.667 MPa
Plane-strain modulus ratio: 1262.5 (dimensionless)
Critical strain: 0.4452 %
Material wavelength: 4.708 um
Wavelength/thickness: 47.08; kh: 0.1334 (dimensionless)
Wavelength for 150 nm film: 7.063 um
Long-film box length: 42.0 um
Relaxed at 0.3 %: amplitude 0.0000 nm
Imposed strain: 0.6 %
  minimized wavelength: 4.708 um
  minimized amplitude: 59.0 nm
  strain from A, h, wavelength: 0.600 %
  remaining membrane compression: 0.445 %
  laboratory spacing: 4.680 um
  long film: 9 wrinkles, amplitude 58.4 nm
  maximum slope: 0.079 (dimensionless)
  peak surface tension strain: 0.08 %
  peak surface compression strain: 0.97 %
Imposed strain: 1.0 %
  minimized wavelength: 4.708 um
  minimized amplitude: 111.6 nm
  strain from A, h, wavelength: 1.000 %
  remaining membrane compression: 0.445 %
  laboratory spacing: 4.661 um
  long film: 9 wrinkles, amplitude 110.6 nm
  maximum slope: 0.149 (dimensionless)
  peak surface tension strain: 0.55 %
  peak surface compression strain: 1.44 %
Imposed strain: 1.4 %
  minimized wavelength: 4.708 um
  minimized amplitude: 146.5 nm
  strain from A, h, wavelength: 1.400 %
  remaining membrane compression: 0.445 %
  laboratory spacing: 4.643 um
  long film: 9 wrinkles, amplitude 145.1 nm
  maximum slope: 0.195 (dimensionless)
  peak surface tension strain: 0.86 %
  peak surface compression strain: 1.75 %
False fixed-amplitude wavelength drop, 0.6 to 1.4 %: factor 2.48
Laboratory spacing change, 0.6 to 1.4 %: -0.80 %
Wavelength change from +10 % modulus ratio: 3.23 %
Neo-Hookean bilayer critical strain: 0.4432 %
Neo-Hookean bilayer material wavelength: 4.746 um
Bilayer wavelength ratio for 8x modulus ratio: 1.9880
Substrate depth/wavelength: 212
Laterally free substrate, critical strain: 0.533 %
Laterally free, 1.0 % strain, amplitude: 93.6 nm
Laterally free, 1.0 % strain, simple reading: 0.835 %
PASS
```
